**Impact ionisation and Auger recombination at one temperature**

The program tests $I/A=\exp(-D/kT)$, where $A$ is the Auger rate, $I$ is the rate of the inverse process, $D$ is the separation of the quasi-Fermi levels and $T$ is the common carrier temperature. A sum over all 256 many-electron states of an eight-level model asserts the Pauli factors and the ratio; at $D/kT=3$ both sides print as 0.049787. A control with electrons 1.2 times hotter asserts that the law then fails. For three-dimensional parabolic bands, the two rates are integrated in different variables, and their ratio is asserted to agree with the law within 2% under extraction, under injection and with both populations degenerate. The printed differences are below 0.5%. The program also asserts that $I/A$ is within 1% of $p_0/p$ at a hole density $p=10^{14}$ cm$^{-3}$, where $p_0$ is the equilibrium hole density. With electrons at 310 K and holes at 300 K, the directly integrated ratio is asserted to match the average single-event factor within 2%, and it is 1.75 times the equal-temperature value. The remaining output sizes the effects of Boltzmann statistics, nonparabolicity, light holes, exchange narrowing, field heating and tunnelling. The exchange factor of 1.632 is an overestimate: it shifts the whole band by the zero-temperature exchange energy at the band bottom, whereas at fixed density and 300 K the Fermi level moves by less than half of that energy.

## Numerical check

```python
"""Result under test: I/A = exp(-D/kT).
A = Auger recombination rate, I = rate of the inverse process (impact
ionisation), D = Fc - Fv = separation of the quasi-Fermi levels.
All carriers have Fermi occupations at one temperature T.
Event: two conduction electrons -> one high conduction electron plus
one electron that fills a hole in the valence band.
Scaled units: energy in kT, conduction kinetic energy = k^2, hole
kinetic energy = mass_ratio*k^2. Electron level F is measured up from the
conduction edge, hole level Fh down from the valence edge, so that
D/kT = gap + F + Fh.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import qmc

# ---------- Many-electron sum over all Fock states of eight levels ----------
step = 0.6
levels = step * np.array([0, 1, 2, 5, 6, 7, -4, -5], dtype=float)
conduction, valence = range(6), range(6, 8)
Fc_model, Fv_model = 0.9, -2.1
D_model = Fc_model - Fv_model


def annihilator(j, count=8):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = np.eye(1)
    for i in range(count):
        factor = parity if i < j else lower if i == j else np.eye(2)
        result = np.kron(result, factor)
    return result


ann = [annihilator(j) for j in range(8)]
occupation = np.array([np.diag(a.T @ a) for a in ann])
Nc_state = occupation[:6].sum(axis=0)
Nv_state = occupation[6:].sum(axis=0)
Ec_state = levels[:6] @ occupation[:6]
Ev_state = levels[6:] @ occupation[6:]
E_state = Ec_state + Ev_state
rng = np.random.default_rng(4)
auger_operator = np.zeros((256, 256), dtype=complex)
occ = np.concatenate([expit(Fc_model - levels[:6]),
                      expit(Fv_model - levels[6:])])
auger_one_body = 0.0
for a in conduction:
    for b in range(a + 1, 6):
        remove_pair = ann[b] @ ann[a]
        for high in conduction:
            if high in (a, b):
                continue
            for v in valence:
                M = rng.normal() + 1j * rng.normal()
                create_pair = ann[high].T @ ann[v].T
                auger_operator += M * (create_pair @ remove_pair)
                mismatch = levels[a] + levels[b] - levels[high] - levels[v]
                if abs(mismatch) < 1e-9:
                    auger_one_body += (abs(M)**2 * occ[a] * occ[b]
                                       * (1 - occ[high]) * (1 - occ[v]))
interaction = auger_operator + auger_operator.conj().T
strength = np.abs(interaction)**2
resonant = np.abs(E_state[:, None] - E_state[None, :]) < 1e-9
change_Nc = np.rint(Nc_state[:, None] - Nc_state[None, :])


def fock_rates(electron_temperature):
    exponent = (-(Ec_state - Fc_model * Nc_state) / electron_temperature
                - (Ev_state - Fv_model * Nv_state))
    prob = np.exp(exponent)
    prob /= prob.sum()
    flow = strength * prob[None, :] * resonant
    return flow[change_Nc == -1].sum(), flow[change_Nc == 1].sum()


fock_auger, fock_impact = fock_rates(1.0)
fock_ratio = fock_impact / fock_auger
assert abs(fock_auger / auger_one_body - 1) < 1e-9
assert abs(fock_ratio / np.exp(-D_model) - 1) < 1e-9
hot_auger, hot_impact = fock_rates(1.2)
fock_hot_ratio = hot_impact / hot_auger
assert abs(fock_hot_ratio / np.exp(-D_model) - 1) > 0.05

# ---------- Parameters of the worked example (rough typical values) ----------
T = 300.0
gap_eV, m_c, m_h, m_light = 0.35, 0.025, 0.40, 0.03
donors = 3e17
permittivity, mobility_cm2, relaxation_time = 15.0, 1e4, 1e-12
hot_T = 310.0
kT = const.k * T / const.e
gap = gap_eV / kT
mass_ratio = m_c / m_h


def band_density(mass):
    value = 2 * np.pi * mass * const.m_e * const.k * T / const.h**2
    return 2 * value**1.5 * 1e-6


Nc, Nv = band_density(m_c), band_density(m_h)


def band_moment(F, t=1.0, alpha=0.0, power=0):
    """Occupied density in units of the band density, weighted by E^power."""
    def integrand(s):
        x = s * s
        dos = np.sqrt(1 + alpha * x) * (1 + 2 * alpha * x)
        return 4 / np.sqrt(np.pi) * x**(1 + power) * dos * expit((F - x) / t)
    top = np.sqrt(max(F, 0.0) + 45 * t)
    return quad(integrand, 0, top, epsabs=0, epsrel=1e-10, limit=200)[0]


def fermi_level(filling, t=1.0, alpha=0.0):
    return brentq(lambda F: np.log(band_moment(F, t, alpha) / filling),
                  -45, 45, xtol=1e-11)


F_eq = brentq(lambda F: (Nc * band_moment(F) - Nv * band_moment(-gap - F))
              / donors - 1, -5, 20, xtol=1e-12)
p0 = Nv * band_moment(-gap - F_eq)


def levels_for(p):
    return fermi_level((donors + p) / Nc), fermi_level(p / Nv)


# ---------- Rate integrals in two different sets of variables ----------
screening = 1.0  # squared inverse screening length in scaled units


def coulomb(k1, k2, k_high):
    direct = 1 / (((k1 - k_high)**2).sum(axis=0) + screening)
    exchange = 1 / (((k2 - k_high)**2).sum(axis=0) + screening)
    return direct**2 + exchange**2 - direct * exchange


def direction(cosine, angle):
    sine = np.sqrt(1 - cosine**2)
    return np.array([sine * np.cos(angle), sine * np.sin(angle), cosine])


def auger_rate(u, F, Fh, t):
    """Variables: pair momentum, hole momentum; relative momentum solved."""
    K_max, kv_max = 2 * np.sqrt(F + 8), 12.0
    K, kv = K_max * u[0], kv_max * u[1]
    total = K * direction(np.ones_like(K), 0 * K)
    k_high = total - kv * direction(2 * u[2] - 1, 0 * K)
    e_high, e_hole = (k_high**2).sum(axis=0), mass_ratio * kv**2
    p_squared = (e_high - gap - e_hole - K**2 / 2) / 2
    p = np.sqrt(np.maximum(p_squared, 0))
    relative = p * direction(2 * u[3] - 1, 2 * np.pi * u[4])
    k1, k2 = total / 2 + relative, total / 2 - relative
    e1, e2 = (k1**2).sum(axis=0), (k2**2).sum(axis=0)
    volume = 8 * np.pi**2 * K_max * kv_max * 2 * 4 * np.pi
    rate = volume * K**2 * kv**2 * p / 4 * coulomb(k1, k2, k_high)
    rate *= expit((F - e1) / t) * expit((F - e2) / t)
    rate *= expit((e_high - F) / t) * expit(Fh - e_hole)
    event_factor = np.exp(-(gap + e_hole + F) / t + e_hole - Fh)
    return rate.mean(), (rate * event_factor).mean()


def impact_rate(u, F, Fh, t):
    """Variables: both slow electrons, hole direction; hole momentum solved."""
    k_max = np.sqrt(F + 14)
    a, b, cosine = k_max * u[0], k_max * u[1], 2 * u[2] - 1
    k1 = a * direction(np.ones_like(a), 0 * a)
    k2 = b * direction(cosine, 0 * a)
    hole_dir = direction(2 * u[3] - 1, 2 * np.pi * u[4])
    along = ((k1 + k2) * hole_dir).sum(axis=0)
    disc = along**2 + (1 - mass_ratio) * (gap - 2 * a * b * cosine)
    root = np.sqrt(np.maximum(disc, 1e-14))
    volume = 8 * np.pi**2 * k_max**2 * 2 * 4 * np.pi
    result = 0.0
    for sign in (1, -1):
        kv = (along + sign * root) / (1 - mass_ratio)
        allowed = (disc > 1e-14) & (kv > 0)
        k_high = k1 + k2 - kv * hole_dir
        e_high, e_hole = (k_high**2).sum(axis=0), mass_ratio * kv**2
        rate = volume * a**2 * b**2 * kv**2 / (2 * root)
        rate *= coulomb(k1, k2, k_high) * allowed
        rate *= expit((a**2 - F) / t) * expit((b**2 - F) / t)
        rate *= expit((F - e_high) / t) * expit(e_hole - Fh)
        result += rate.mean()
    return result


def integrated_ratio(F, Fh, t=1.0, repeats=8):
    forward, weighted, inverse = [], [], []
    for seed in range(repeats):
        u = qmc.Sobol(5, scramble=True, seed=seed).random_base2(16).T
        w = qmc.Sobol(5, scramble=True, seed=seed + 100).random_base2(16).T
        one, two = auger_rate(u, F, Fh, t)
        forward.append(one)
        weighted.append(two)
        inverse.append(impact_rate(w, F, Fh, t))
    A, I = np.mean(forward), np.mean(inverse)
    error = np.hypot(np.std(forward, ddof=1) / A,
                     np.std(inverse, ddof=1) / I) / np.sqrt(repeats)
    return I / A, np.mean(weighted) / A, error


p_injected = 1e14
F_in, Fh_in = levels_for(p_injected)
F_out, Fh_out = levels_for(0.1 * p0)
F_both, Fh_both = 3.0, 1.0
cases = [("extraction p=0.1 p0", F_out, Fh_out),
         ("injection p=1e14 cm^-3", F_in, Fh_in),
         ("both degenerate", F_both, Fh_both)]
integral_results = []
for name, F, Fh in cases:
    ratio, _, error = integrated_ratio(F, Fh)
    law = np.exp(-(gap + F + Fh))
    # tolerance covers the sampling error of the five-dimensional integrals
    assert abs(ratio / law - 1) < 0.02, (name, ratio, law, error)
    integral_results.append((name, ratio, law, error))
assert gap + F_both + Fh_both > gap
assert integral_results[2][1] < np.exp(-gap)

# ---------- Neglected effects, at p = 1e14 cm^-3 and fixed densities ----------
D_in = gap + F_in + Fh_in
ratio_in = np.exp(-D_in)
n_in = donors + p_injected
assert abs(ratio_in / (p0 / p_injected) - 1) < 0.01
boltzmann_ratio = Nc * Nv * np.exp(-gap) / (n_in * p_injected)
F_kane = fermi_level(n_in / Nc, alpha=1 / gap)
kane_factor = np.exp(F_in - F_kane)
Fh_two_bands = fermi_level(p_injected / (Nv + band_density(m_light)))
light_factor = np.exp(Fh_in - Fh_two_bands)
kF = (3 * np.pi**2 * n_in * 1e6)**(1 / 3)
exchange_eV = const.e * kF / (2 * np.pi**2 * const.epsilon_0 * permittivity)
exchange_factor = np.exp(exchange_eV / kT)
t_hot = hot_T / T
F_hot = fermi_level(n_in / Nc, t=t_hot)
hot_ratio, hot_average, hot_error = integrated_ratio(F_hot, Fh_in, t_hot)
assert abs(hot_ratio / hot_average - 1) < 0.02
assert hot_ratio / ratio_in > 1.1
energy_cold = band_moment(F_in, power=1) / band_moment(F_in)
energy_hot = (band_moment(F_hot, t_hot, power=1)
              / band_moment(F_hot, t_hot))
heating_eV = kT * (energy_hot - energy_cold)
field = np.sqrt(heating_eV / (relaxation_time * mobility_cm2 * 1e-4))
mass_kg, gap_J = m_c * const.m_e, gap_eV * const.e
tunnel_exponent = (4 * np.sqrt(2 * mass_kg) * gap_J**1.5
                   / (3 * const.e * const.hbar * field))
length = gap_eV / field
wkb = quad(lambda y: 2 * length * np.sqrt(2 * mass_kg * gap_J * (1 - y))
           / const.hbar, 0, 1)[0]
assert abs(wkb / tunnel_exponent - 1) < 1e-6

# ---------- Report ----------
print(f"Fock test: D/kT = {D_model:.2f}, I/A = {fock_ratio:.6f}")
print(f"Fock test: exp(-D/kT) = {np.exp(-D_model):.6f}")
print(f"Fock control, electrons 1.2 times hotter: I/A = {fock_hot_ratio:.6f}")
print(f"Temperature = {T:.0f} K, kT = {1e3*kT:.3f} meV")
print(f"Gap = {gap_eV:.2f} eV, gap/kT = {gap:.3f}")
print(f"Masses: electron {m_c:.3f}, heavy hole {m_h:.2f} (free-electron mass)")
print(f"Donor density = {donors:.1e} cm^-3")
print(f"Band densities: Nc = {Nc:.3e}, Nv = {Nv:.3e} cm^-3")
print(f"Equilibrium Fc above conduction edge = {1e3*kT*F_eq:.2f} meV")
print(f"Equilibrium (Fc-Ec)/kT = {F_eq:.3f}")
print(f"Equilibrium hole density p0 = {p0:.3e} cm^-3")
print("Columns: p (cm^-3), D (meV), I/A, p0/p")
for p in (0.1 * p0, p0, 1e12, 1e14, 1e16):
    F, Fh = levels_for(p)
    D = gap + F + Fh
    print(f"  {p:.3e}  {1e3*kT*D:9.3f}  {np.exp(-D):.4e}  {p0/p:.4e}")
print("Integrated rates: I/A, exp(-D/kT), relative sampling error")
for name, ratio, law, error in integral_results:
    print(f"  {name}: {ratio:.4e}, {law:.4e}, {error:.1e}")
print(f"Both degenerate: (Fc-Ec)/kT = {F_both:.1f}, (Ev-Fv)/kT = {Fh_both:.1f}")
print(f"Both degenerate: n = {Nc*band_moment(F_both):.2e} cm^-3,"
      f" p = {Nv*band_moment(Fh_both):.2e} cm^-3")
print(f"Both degenerate: D = {kT*(gap+F_both+Fh_both):.4f} eV")
print(f"Bound exp(-gap/kT) = {np.exp(-gap):.3e}")
print("Effects at p = 1e14 cm^-3, densities fixed:")
print(f"  Boltzmann-statistics estimate of I/A = {boltzmann_ratio:.4e}")
print(f"  Boltzmann estimate / true ratio = {boltzmann_ratio/ratio_in:.3f}")
print(f"  Nonparabolic band: Fc shift = {1e3*kT*(F_kane-F_in):.2f} meV")
print(f"  Nonparabolic band: I/A multiplied by {kane_factor:.3f}")
print(f"  Light-hole mass {m_light:.2f}: I/A multiplied by {light_factor:.4f}")
print(f"  Relative permittivity = {permittivity:.0f}")
print(f"  Zero-temperature exchange narrowing = {1e3*exchange_eV:.2f} meV")
print(f"  Rigid shift by this energy (overstates exchange): I/A multiplied by {exchange_factor:.3f}")
print(f"  Electrons at {hot_T:.0f} K, holes at {T:.0f} K: I/A = {hot_ratio:.4e}")
print(f"  Same, from average event factor: I/A = {hot_average:.4e}")
print(f"  Hot electrons: I/A multiplied by {hot_ratio/ratio_in:.3f}")
print(f"  Hot case relative sampling error = {hot_error:.1e}")
print(f"  Mobility = {mobility_cm2:.0f} cm2/Vs,"
      f" energy relaxation time = {1e12*relaxation_time:.1f} ps")
print(f"  Heating energy per electron = {1e3*heating_eV:.3f} meV")
print(f"  Field that causes this heating = {field*1e-8:.2e} MV/cm")
print(f"  Tunnelling exponent at this field = {tunnel_exponent:.0f}")
print("PASS")
```

Running it gives:

```
Fock test: D/kT = 3.00, I/A = 0.049787
Fock test: exp(-D/kT) = 0.049787
Fock control, electrons 1.2 times hotter: I/A = 0.088122
Temperature = 300 K, kT = 25.852 meV
Gap = 0.35 eV, gap/kT = 13.539
Masses: electron 0.025, heavy hole 0.40 (free-electron mass)
Donor density = 3.0e+17 cm^-3
Band densities: Nc = 9.919e+16, Nv = 6.348e+18 cm^-3
Equilibrium Fc above conduction edge = 55.18 meV
Equilibrium (Fc-Ec)/kT = 2.134
Equilibrium hole density p0 = 9.907e+11 cm^-3
Columns: p (cm^-3), D (meV), I/A, p0/p
  9.907e+10    -59.527  1.0000e+01  1.0000e+01
  9.907e+11      0.000  1.0000e+00  1.0000e+00
  1.000e+12      0.243  9.9066e-01  9.9066e-01
  1.000e+14    119.313  9.9000e-03  9.9066e-03
  1.000e+16    240.062  9.2712e-05  9.9066e-05
Integrated rates: I/A, exp(-D/kT), relative sampling error
  extraction p=0.1 p0: 9.9745e+00, 1.0000e+01, 2.3e-03
  injection p=1e14 cm^-3: 9.8747e-03, 9.9000e-03, 2.3e-03
  both degenerate: 2.4059e-08, 2.4159e-08, 1.9e-03
Both degenerate: (Fc-Ec)/kT = 3.0, (Ev-Fv)/kT = 1.0
Both degenerate: n = 4.45e+17 cm^-3, p = 1.00e+19 cm^-3
Both degenerate: D = 0.4534 eV
Bound exp(-gap/kT) = 1.319e-06
Effects at p = 1e14 cm^-3, densities fixed:
  Boltzmann-statistics estimate of I/A = 2.7678e-02
  Boltzmann estimate / true ratio = 2.796
  Nonparabolic band: Fc shift = -16.28 meV
  Nonparabolic band: I/A multiplied by 1.877
  Light-hole mass 0.03: I/A multiplied by 1.0205
  Relative permittivity = 15
  Zero-temperature exchange narrowing = 12.66 meV
  Rigid shift by this energy (overstates exchange): I/A multiplied by 1.632
  Electrons at 310 K, holes at 300 K: I/A = 1.7284e-02
  Same, from average event factor: I/A = 1.7321e-02
  Hot electrons: I/A multiplied by 1.746
  Hot case relative sampling error = 2.3e-03
  Mobility = 10000 cm2/Vs, energy relaxation time = 1.0 ps
  Heating energy per electron = 1.018 meV
  Field that causes this heating = 3.19e-04 MV/cm
  Tunnelling exponent at this field = 7008
PASS
```
